# Band levels and gap levels of a hard-walled periodic crystal

## The situation

Take a one-dimensional crystal of \(N\) identical cells and close it with a hard wall at each end. As cells are added, the levels inside the bands multiply and crowd together. One level in each gap does neither: it has the same energy for one cell as for eight. Two questions follow. Why does each band receive \(N-1\) levels rather than \(N\), and why does the remaining level ignore the length of the crystal?

The potential \(V(x)\) is real, bounded, piecewise continuous and of period \(a\). The walls stand at \(x_0\) and \(x_0+Na\), with \(N\ge1\) an integer, and \(V\) is unaltered between them. In Hartree atomic units,
\[
-\tfrac12\psi''+V\psi=E\psi,\qquad \psi(x_0)=\psi(x_0+Na)=0 .
\]

## Separating the two contributions

Let \(c\) and \(s\) be the solutions with (value, slope) equal to \((1,0)\) and \((0,1)\) at \(x_0\). The matrix
\[
M=\begin{pmatrix}c&s\\c'&s'\end{pmatrix}_{x_0+a}
\]
carries \((\psi,\psi')\) across one cell. Its determinant is 1, because \((cs'-sc')'=cs''-sc''=0\). Write \(\Delta=M_{11}+M_{22}\). The eigenvalues of \(M\) are \(\lambda\) and \(1/\lambda\). A Bloch wave has \(\lambda=e^{ika}\), so \(\Delta=2\cos ka\). I call the open intervals with \(|\Delta|<2\) bands, and the closed intervals between them gaps. A gap thus includes its edges and may shrink to a point.

All cells are alike, so \(M^N\) crosses the crystal. A solution that vanishes at the left wall is a multiple of \(s\), and the level condition is \((M^N)_{12}=0\).

Every \(2\times2\) matrix of unit determinant obeys \(M^2=\Delta M-1\). Define \(U_{-1}=0\), \(U_0=1\), \(U_{m}=\Delta U_{m-1}-U_{m-2}\). Then \(M^m=U_{m-1}M-U_{m-2}\) holds for \(m=1\), and if it holds for \(m\),
\[
M^{m+1}=U_{m-1}(\Delta M-1)-U_{m-2}M=U_mM-U_{m-1}.
\]
The off-diagonal element is therefore
\[
(M^N)_{12}=U_{N-1}\,M_{12}.
\]
The first factor contains the repetition of the cells; the second knows one cell only. A level arises when either vanishes.

## First contribution: repetition

Inside a band put \(\Delta=2\cos\theta\) with \(\theta=ka\) between 0 and \(\pi\). The identity \(\sin(m+1)\theta+\sin(m-1)\theta=2\cos\theta\sin m\theta\) reproduces the recursion, so
\[
U_{N-1}=\frac{\sin N\theta}{\sin\theta},\qquad U_{N-1}=0\ \text{ at }\ k_j=\frac{j\pi}{Na},\quad j=1,\dots,N-1 .
\]
The values \(j=0\) and \(j=N\) are missing because the denominator vanishes there too, leaving \(|U_{N-1}|=N\). In a gap, \(\Delta=\pm2\cosh\eta\) and \(|U_{N-1}|=\sinh N\eta/\sinh\eta\ge N\), so this factor has no zero there.

In terms of waves, \(\varphi_k\) and \(\varphi_{-k}=\varphi_k^*\) combine into
\[
\chi(x)=\varphi_k(x)\varphi_{-k}(x_0)-\varphi_{-k}(x)\varphi_k(x_0),
\]
which vanishes at the left wall. At the right wall it equals \(2i\sin(Nka)\,|\varphi_k(x_0)|^2\), which gives the same \(k_j\). At a band edge \(k\) and \(-k\) are equivalent. For an open gap the two waves then coincide, \(\chi\) is zero everywhere, and no standing wave can be built this way.

## Second contribution: the single cell

The zeros of \(M_{12}=s(x_0+a)\) are the levels \(\mu_1<\mu_2<\dots\) of a box one period long. They form an unbounded sequence, since a bounded \(V\) moves each level \(n^2\pi^2/2a^2\) of the empty box by a bounded amount.

At such an energy \(\det M=1\) reduces to \(M_{11}M_{22}=1\), so
\[
\Delta=M_{22}+\frac1{M_{22}},\qquad |\Delta|\ge2 .
\]
No \(\mu_n\) lies inside a band, and the two contributions never supply the same level.

The corresponding function \(s(x+a)\) solves the same equation as \(s(x)\) and also vanishes at \(x_0\). The two are proportional, and comparing slopes gives
\[
s(x+a)=M_{22}\,s(x).
\]
This state has a node at every cell boundary. A wall may be put at any of these nodes without disturbing it, so adding a cell leaves its energy unchanged.

## Why one such level per gap

It remains to show that bands and one-cell levels alternate, and that each \(k_j\) occurs once per band. Both follow from how \(M\) changes with energy.

Let \(W(x)\) be the matrix of \(c,s,c',s'\) at \(x\), so that \(W'=AW\) with
\[
A=\begin{pmatrix}0&1\\2(V-E)&0\end{pmatrix},\qquad B=\frac{\partial A}{\partial E}=\begin{pmatrix}0&0\\-2&0\end{pmatrix}.
\]
Differentiating in \(E\) gives \((\partial_EW)'=A\,\partial_EW+BW\). Setting \(\partial_EW=WK\) with \(K(x_0)=0\) leaves \(K'=W^{-1}BW\). With \(W^{-1}=\begin{pmatrix}s'&-s\\-c'&c\end{pmatrix}\),
\[
\frac{dM}{dE}=MK,\qquad K=\int_{x_0}^{x_0+a}\begin{pmatrix}2cs&2s^2\\-2c^2&-2cs\end{pmatrix}dx .
\]

**The trace.** Summing the diagonal of \(MK\),
\[
\frac{d\Delta}{dE}=-2\int\left[M_{12}c^2+(M_{22}-M_{11})cs-M_{21}s^2\right]dx .
\]
Inside a band \(M_{12}\ne0\), so the square can be completed. Using \(M_{12}M_{21}=M_{11}M_{22}-1\), the bracket becomes
\[
M_{12}\left[\left(c+\frac{M_{22}-M_{11}}{2M_{12}}s\right)^2+\frac{4-\Delta^2}{4M_{12}^2}s^2\right].
\]
For \(|\Delta|<2\) the inner bracket is positive everywhere: it could vanish only where \(s\) and \(c\) are both zero, which \(cs'-sc'=1\) forbids. Hence \(d\Delta/dE\) has the sign of \(-M_{12}\) and does not vanish. Across a band \(ka\) runs once through \((0,\pi)\), and each \(k_j\) gives one level.

**The one-cell factor.** At \(M_{12}=0\) the 12 element of \(MK\) is
\[
\frac{dM_{12}}{dE}=2M_{11}\int s^2dx\neq0 .
\]
The zeros are simple, so the slopes at successive zeros alternate in sign. So does \(M_{11}\), and with it \(\Delta(\mu_n)\), because \(M_{11}\) and \(M_{22}=1/M_{11}\) share a sign.

**The starting point.** For \(E\) below the minimum of \(V\), \(c''=2(V-E)c\) and the same equation for \(s\) make both functions bend upward. Then \(c>1\), \(s'>1\), \(s>0\) at the end of the cell, so \(\Delta>2\) and \(M_{12}>0\). The first zero of \(M_{12}\) is a downward crossing, which means \(M_{11}<0\) and \(\Delta(\mu_1)\le-2\).

Between neighbouring \(\mu_n\), \(\Delta\) must pass from one side of \((-2,2)\) to the other. Since \(M_{12}\) keeps one sign there, \(\Delta\) can cross in one direction only, and therefore once. There is one band below \(\mu_1\) and one between each \(\mu_n\) and \(\mu_{n+1}\). Equivalently, gap \(n\) contains \(\mu_n\) and no other one-cell level. Below the first band neither factor vanishes.

## Weighing the contributions in an example

The model parameters are round numbers and represent no material: \(a=4\) bohr, \(x_0=0.15a\), and
\[
V=0.30\cos\frac{2\pi x}{a}+0.20\cos\frac{4\pi x}{a}\ \text{hartree}.
\]
Band 1 runs from \(-0.0357\) to 0.1562 hartree and band 2 begins at 0.4308. For \(N=5\) the five lowest levels are
\[
-0.0246,\quad 0.0081,\quad 0.0598,\quad 0.1211,\quad 0.2002\ \text{hartree}.
\]
The first four are the Bloch energies at \(k=j\pi/5a\). The fifth is \(\mu_1\) (5.448 eV), in the gap. By count, repetition supplies a fraction \((N-1)/N\) of each group: nothing for \(N=1\), four fifths here, nearly all in a long crystal.

For \(N=1\) to 8, the lowest \(3N\) levels from direct diagonalization of the whole crystal agree with the Bloch energies and one-cell levels together to \(6.6\times10^{-10}\) hartree. The levels in gaps 1, 2 and 3 are 0.2002, 1.2476 and 2.7947 hartree for every one of these \(N\).

The ratio \(m=M_{22}\) tells where a gap state lives. Cell probabilities form a geometric series, so the first cell holds \((1-m^2)/(1-m^{2N})\) when \(m^2\ne1\). In gap 1, \(m=-0.5745\) and \(m^2=0.330\), giving for \(N=5\)
\[
\frac{1-0.330}{1-0.004}\approx0.67 .
\]
The last cell holds 0.008, so this is a state of the left surface. For \(|m|>1\) it would cling to the right wall. In gap 3, \(m=-0.9887\), and the end cells hold 0.209 and 0.191. That state is spread almost evenly, and its energy, 2.7947 hartree, lies only 0.0019 hartree below the upper gap edge.

## When the gap level reaches an edge

Since \(\Delta=m+1/m\), the level is at an edge precisely when \(m=\pm1\). Then \(s\) itself is a band-edge Bloch function with a node at the wall. A wall at an inversion centre forces this: the single cell is then symmetric about its middle, its box states are even or odd, and the end slopes have equal magnitude.

In an open gap the level thus depends on where the crystal is cut, though not on its length; in a closed gap it has nowhere to move. To first order in \(V\), the one-cell state \(\sqrt{2/a}\,\sin[\pi(x-x_0)/a]\) gives
\[
\mu_1\approx\frac{\pi^2}{2a^2}-\frac{0.30}{2}\cos\frac{2\pi x_0}{a}\ \text{hartree}.
\]
The cosine term arises because \(2\sin^2(\pi y/a)=1-\cos(2\pi y/a)\), with \(y=x-x_0\), picks out the first harmonic of \(V\); the second harmonic averages to zero. At \(x_0=0\) this is \(0.308-0.150=0.158\) hartree, against the computed 0.1562, the lower edge. At \(x_0=a/2\) it is 0.458, against 0.4308, the upper edge. The estimate captures the upward motion but lies too high, as the mean energy of a trial state for a lowest level must.

If the 0.30 term is removed, the true period is \(a/2\) and gap 1 closes at 0.3030 hartree. The \(N=4\) crystal has its level at that touching point. The empty box is the extreme case: its levels \(q^2\pi^2/2N^2a^2\) with \(q=nN\) are the \(N\)-independent ones, and all its gaps are closed.

## Where the result fails

**A fractional last cell.** Let the length be \((N+f)a\) with \(0<f<1\). At \(E=\mu_1\) the solution at the right wall is \(m^Ns(x_0+fa)\). The lowest one-cell state has no interior node: otherwise \(|s|\) would have the same minimum energy and so be an eigenfunction, yet it would have a kink. Thus \(\mu_1\) is no longer a level. A higher \(\mu_n\) survives only if the right wall happens to fall on an interior node of its one-cell state.

With 6.5 periods, gap 1 holds two levels if the left wall is at \(0.15a\), and none if it is at \(0.85a\). In the first case the level nearest \(\mu_1\) is displaced by \(6.4\times10^{-3}\) hartree for 3.5 periods and \(2.1\times10^{-4}\) for 6.5. This can be estimated for \(|m|<1\). The unwanted amplitude at the far wall scales as \(m^N\). A small energy shift mixes in the growing solution, which scales as \(m^{-N}\) there, so cancellation needs a shift of order \(m^{2N}\). Three more periods should reduce it by \(m^6\approx0.036\); the computed ratio is 0.033.

**Walls of finite height.** Let equal barriers replace the walls, with decay constant \(\kappa\) outside. A bound state then needs \(\psi'/\psi=\kappa\) at the left end and \(-\kappa\) at the right. A function that merely rescales from cell to cell has the same \(\psi'/\psi\) at both ends, so it cannot satisfy both conditions for finite \(\kappa>0\). The argument for a length-independent level therefore fails for finite barriers. It relies on whole periods and on the same condition on \(\psi'/\psi\) at both ends, which hard walls supply, as would walls that impose zero slope. For those the single-cell factor is \(M_{21}\), and besides one level per gap there is a further length-independent level at or below the bottom of the first band (\(-0.0815\) hartree in the example). A real surface, which has a finite barrier and usually an altered potential in its outer cells, does not meet these conditions.

## Computed results

```
period a = 4.0 bohr; left wall at 0.15 a
potential amplitudes = 0.30, 0.20 hartree
potential minimum = -0.2562 hartree
band 1: -0.03571 to 0.15622 hartree
band 2: 0.43079 to 1.12690 hartree
band 3: 1.35771 to 2.77138 hartree
gap 1: 0.15622 to 0.43079 hartree, width 0.27457 hartree
gap 2: 1.12690 to 1.35771 hartree, width 0.23081 hartree
gap 3: 2.77138 to 2.79657 hartree, width 0.02520 hartree
mu_1 = 0.20020 hartree = 5.448 eV
mu_2 = 1.24763 hartree = 33.950 eV
mu_3 = 2.79466 hartree = 76.046 eV
N = 5 crystal, levels in hartree:
  in band 1: -0.02461 0.00810 0.05983 0.12114
  in gap 1: 0.20020
  in band 2: 0.48993 0.62315 0.79337 0.98523
  in gap 2: 1.24763
  in band 3: 1.52518 1.79502 2.09796 2.42793
  in gap 3: 2.79466
Bloch energies at k = j pi/(5a), j = 1..4, in hartree:
  band 1: -0.02461 0.00810 0.05983 0.12114
  band 2: 0.48993 0.62315 0.79337 0.98523
  band 3: 1.52518 1.79502 2.09796 2.42793
gap levels 1, 2, 3 for several N, in hartree:
  N = 1: 0.20020 1.24763 2.79466
  N = 2: 0.20020 1.24763 2.79466
  N = 4: 0.20020 1.24763 2.79466
  N = 8: 0.20020 1.24763 2.79466
largest mismatch, N = 1 to 8: 6.6e-10 hartree
gap states: trace, ratio M22, first- and last-cell probability (N=5):
  gap 1: -2.3151, -0.5745, 0.6725, 0.0080
  gap 2: 2.0884, 0.7436, 0.4714, 0.0441
  gap 3: -2.0001, -0.9887, 0.2092, 0.1910
first gap level against wall position:
  wall at 0.00 a: 0.15622 hartree
  wall at 0.15 a: 0.20020 hartree
  wall at 0.25 a: 0.26564 hartree
  wall at 0.35 a: 0.34566 hartree
  wall at 0.50 a: 0.43079 hartree
closed-gap case: touching point 0.30303 hartree, N = 4 level 0.30303 hartree
levels in gap 1 for 6.5 periods:
  left wall at 0.15 a: 2
  left wall at 0.85 a: 0
left wall at 0.15 a, distance of nearest level from mu_1:
  3.5 periods: 6.40e-03 hartree
  6.5 periods: 2.10e-04 hartree
```
